# Why an expanded 111 spacing does not prove rhombohedral hafnia: a numerical check

```python
# RESULT UNDER TEST: equal biaxial compression of a (111)-oriented orthorhombic
# hafnia film gives one expanded and three nearly equal reduced {111} spacings,
# which a rhombohedral cell reproduces; {200} splitting and {111} tilts differ.
# Symbols: cell = rows of lattice vectors (nm); G = reciprocal metric (1/nm^2);
# n = film normal; E = in-plane strain tensor; g = out-of-plane relaxation vector;
# deformation F = I + E + g n^T; C = stiffness (GPa); L = coherent size (nm).
import numpy as np
from scipy.constants import e as charge
from scipy.linalg import sqrtm
from scipy.optimize import minimize, brentq

SIGNS = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])
I3 = np.eye(3)
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def stiffness(c):
    """Nine constants: 11, 22, 33, 12, 13, 23, 44, 55, 66."""
    m = np.diag([c[0], c[1], c[2], c[6], c[7], c[8]]).astype(float)
    m[0, 1] = m[1, 0] = c[3]
    m[0, 2] = m[2, 0] = c[4]
    m[1, 2] = m[2, 1] = c[5]
    return m


def tensor4(m):
    return m[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def d111_set(cell):
    """Distance from the origin to the plane through the signed axis ends."""
    out = []
    for s in SIGNS:
        p = s[:, None] * cell
        normal = np.cross(p[1] - p[0], p[2] - p[0])
        out.append(abs(normal @ p[0]) / np.linalg.norm(normal))
    return np.array(out)


def d200_set(cell):
    vol = abs(np.linalg.det(cell))
    return np.array([vol / np.linalg.norm(np.cross(cell[(i + 1) % 3],
                     cell[(i + 2) % 3])) / 2 for i in range(3)])


def recip(cell):
    return np.linalg.inv(cell).T


def tilts(cell):
    q = SIGNS @ recip(cell)
    q = q / np.linalg.norm(q, axis=1)[:, None]
    return np.degrees(np.arccos(np.abs(q[1:] @ q[0])))


def relax(C4, n, E):
    gamma = np.einsum('ijkl,j,l->ik', C4, n, n)
    return -np.linalg.solve(gamma, np.einsum('ijkl,kl,j->i', C4, E, n))


def strain_of(E, g, n):
    return E + (np.outer(g, n) + np.outer(n, g)) / 2


def energy(m, eps):
    v = np.array([eps[0, 0], eps[1, 1], eps[2, 2],
                  2 * eps[1, 2], 2 * eps[0, 2], 2 * eps[0, 1]])
    return v @ m @ v / 2


def deform(cell, E, g, n):
    return cell @ (I3 + E + np.outer(g, n)).T


def spread(x):
    return (x.max() - x.min()) / x.mean()


# ---------------- inputs: rough typical values ----------------
axes = np.array([0.523, 0.500, 0.505])
constants = np.array([410, 410, 390, 160, 120, 130, 95, 100, 140.])
e_par = -0.015
wavelength = 0.154
cell0 = np.diag(axes)
n = recip(cell0).sum(axis=0)
n /= np.linalg.norm(n)
P = I3 - np.outer(n, n)
CV = stiffness(constants)
C4 = tensor4(CV)

# ---------------- equal biaxial strain ----------------
E = e_par * P
g = relax(C4, n, E)
cell = deform(cell0, E, g, n)
eps = strain_of(E, g, n)
stress = np.einsum('ijkl,kl->ij', C4, eps)
best = minimize(lambda x: energy(CV, strain_of(P, x, n)), np.zeros(3)).x
assert np.allclose(best, g / e_par, atol=1e-4)
assert np.allclose(stress @ n, 0, atol=1e-9)
d0, d1 = d111_set(cell0), d111_set(cell)
assert np.ptp(d0) < 1e-12
assert abs(d1[0] / d0[0] - 1 - g @ n) < 1e-12

# metric formula against real-space planes
G = recip(cell) @ recip(cell).T
pairs = [(0, 1), (0, 2), (1, 2)]
Q = np.array([np.trace(G) + 2 * sum(s[i] * s[j] * G[i, j] for i, j in pairs)
              for s in SIGNS])
assert np.allclose(Q, 1 / d1**2, rtol=1e-11)

# changing the diagonal at fixed trace leaves {111} alone but moves {200}
other = np.linalg.cholesky(np.linalg.inv(G + np.diag([0.12, -0.2, 0.08])))
assert np.allclose(d111_set(other), d1, rtol=1e-10)
assert np.max(np.abs(d200_set(other) / d200_set(cell) - 1)) > 0.01

# first-order strain law: its error must fall as the square of the strain
normals = SIGNS @ recip(cell0)
normals /= np.linalg.norm(normals, axis=1)[:, None]


def linear_error(scale):
    h = scale * (E + np.outer(g, n))
    exact = d111_set(cell0 @ (I3 + h).T) / d0 - 1
    lin = np.array([m @ h @ m for m in normals])
    return np.max(np.abs(exact - lin))


assert 80 < linear_error(1) / linear_error(0.1) < 125

# cubic limit: closed strain ratio and exactly rhombohedral metric
c11, c12, c44 = 400., 140., 110.
nc = np.ones(3) / np.sqrt(3)
Ec = e_par * (I3 - np.outer(nc, nc))
gc = relax(tensor4(stiffness([c11] * 3 + [c12] * 3 + [c44] * 3)), nc, Ec)
ratio_c = -2 * (c11 + 2 * c12 - 2 * c44) / (c11 + 2 * c12 + 4 * c44)
assert abs(gc @ nc / e_par - ratio_c) < 1e-10
cubic_film = deform(0.51 * I3, Ec, gc, nc)
assert np.ptp(d111_set(cubic_film)[1:]) < 1e-12
assert np.ptp(d200_set(cubic_film)) < 1e-12

# ---------------- matching rhombohedral cell ----------------
q_out, q_in = 1 / d1[0]**2, np.mean(1 / d1[1:]**2)
p, q = (q_out + 3 * q_in) / 12, (q_out - q_in) / 8
metric = np.linalg.inv((p - q) * I3 + q * np.ones((3, 3)))
a_r = np.sqrt(metric[0, 0])
cos_alpha = metric[0, 1] / metric[0, 0]
rhomb = np.linalg.cholesky(a_r**2 * ((1 - cos_alpha) * I3
                                     + cos_alpha * np.ones((3, 3))))
dr = d111_set(rhomb)
d2, d2r = d200_set(cell), d200_set(rhomb)
mismatch111 = np.max(np.abs(dr / d1 - 1))
mismatch200 = np.max(np.abs(d2r / d2 - 1))
assert mismatch111 < 0.002 and mismatch200 > 0.01
assert abs(np.mean(1 / d2**2) - 1 / d2r[0]**2) < 1e-9
assert np.ptp(tilts(cell)) > 1 and np.ptp(tilts(rhomb)) < 1e-6

# ---------------- robustness to the rough stiffness values ----------------
rng = np.random.default_rng(3)
expansions, relative_spreads = [], []
for _ in range(300):
    Ct = tensor4(stiffness(constants * rng.uniform(0.9, 1.1, 9)))
    dt = d111_set(deform(cell0, E, relax(Ct, n, E), n))
    expansions.append(dt[0] / d0[0] - 1)
    relative_spreads.append(np.ptp(dt[1:]) / (dt[0] - dt[1:].mean()))
assert min(expansions) > 0 and max(relative_spreads) < 0.25

# ---------------- in-plane locking to a threefold net ----------------
t1 = cell0[0] - cell0[1]
t1 = t1 / np.linalg.norm(t1)
T = np.array([t1, np.cross(n, t1)])
edges = np.array([cell0[0] - cell0[1], cell0[1] - cell0[2]])
U = (edges @ T.T).T
edge2 = abs(np.linalg.det(U)) * (1 + e_par)**2 * 2 / np.sqrt(3)
target = edge2 * np.array([[1, -0.5], [-0.5, 1]])
Ui = np.linalg.inv(U)
S = np.real(sqrtm(Ui.T @ target @ Ui))
E_lock = T.T @ (S - np.eye(2)) @ T
g_lock = relax(C4, n, E_lock)
locked = deform(cell0, E_lock, g_lock, n)
net = [np.linalg.norm(locked[i] - locked[j]) for i, j in pairs]
assert np.ptp(net) < 1e-9
dl, dl2 = d111_set(locked), d200_set(locked)
assert spread(dl[1:]) > 3 * spread(d1[1:])

# ---------------- finite coherent size ----------------
def q_width(L):
    return 0.886 * 2 * np.pi / L


planes, dp = 20, 0.25
half = brentq(lambda x: (np.sin(planes * x * dp / 2)
              / np.sin(x * dp / 2))**2 - planes**2 / 2, 1e-4, 1.2)
assert abs(2 * half / q_width(planes * dp) - 1) < 0.01

qgrid = np.linspace(18, 32, 7001)


def blend(L):
    sig = q_width(L) / np.sqrt(8 * np.log(2))
    return sum(np.exp(-(qgrid - 2 * np.pi / d)**2 / (2 * sig**2)) for d in d2)


def maxima(y):
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


sizes = np.arange(2, 30, 0.05)
counts = np.array([maxima(blend(L)) for L in sizes])
first = int(np.argmax(counts > 1))
assert counts[0] == 1 and first > 0 and np.all(counts[first:] > 1)
L_merge = sizes[first]
profile = blend(5.0)
above = qgrid[profile > profile.max() / 2]
width_ratio = (above[-1] - above[0]) / q_width(5.0)


def two_theta(d):
    return 2 * np.degrees(np.arcsin(wavelength / (2 * np.asarray(d))))


def angle_width(d, L):
    th = np.radians(two_theta(d) / 2)
    return np.degrees(0.886 * wavelength / (L * np.cos(th)))


# ---------------- sizes of neglected effects ----------------
energy_fu = energy(CV, eps) * np.linalg.det(cell0) / 4 * 1e-18 / charge * 1e3
energy_lock = (energy(CV, strain_of(E_lock, g_lock, n))
               * np.linalg.det(cell0) / 4 * 1e-18 / charge * 1e3)
bulk = CV[:3, :3].sum() / 9
pressure = -np.trace(stress) / 3
modulus_derivative = 4.0
piezo, field = 5.0, 1.0
piezo_strain = piezo * 1e-12 * field * 1e8
q0 = 2 * np.pi / d1[0]
qq = np.linspace(q0 - 1, q0 + 1, 200001)
th = np.arcsin(qq * wavelength / (4 * np.pi))
lp = (1 + np.cos(2 * th)**2) / (np.sin(th)**2 * np.cos(th))
sig5 = q_width(5.0) / np.sqrt(8 * np.log(2))
q_peak = qq[np.argmax(lp * np.exp(-(qq - q0)**2 / (2 * sig5**2)))]


def show(label, values, unit, digits=4):
    text = ' '.join(f'{v:.{digits}f}' for v in np.atleast_1d(values))
    print(f'{label}: {text} {unit}')


show('Rough input axes a b c', axes, 'nm', 3)
show('Rough stiffness 11 22 33 12 13 23 44 55 66', constants, 'GPa', 0)
show('In-plane strain', 100 * e_par, '%', 2)
show('Probe wavelength', wavelength, 'nm', 3)
show('Film normal n', n, '(unit vector)')
show('Relaxation vector g', 100 * g, '%')
show('Out-of-plane strain / in-plane strain', g @ n / e_par, '', 3)
show('Unstrained d111, all four', d0[0], 'nm', 5)
show('Strained out-of-plane d111', d1[0], 'nm', 5)
show('Strained inclined d(-111) d(1-11) d(11-1)', d1[1:], 'nm', 5)
show('Changes of the four spacings', 100 * (d1 / d0 - 1), '%', 3)
show('Spread of inclined spacings', 100 * spread(d1[1:]), '%', 3)
show('Out-of-plane minus mean inclined', 100 * (d1[0] / d1[1:].mean() - 1),
     '%', 3)
for trial in (-0.005, -0.010, -0.020):
    show(f'Expansion of d111 at {100 * trial:.1f} % in-plane strain',
         100 * trial * (g @ n / e_par), '%', 2)
show('Matching rhombohedral edge', a_r, 'nm', 5)
show('Matching rhombohedral angle', np.degrees(np.arccos(cos_alpha)), 'deg', 3)
show('Rhombohedral d111 out, inclined', dr[:2], 'nm', 5)
show('Largest {111} mismatch', 100 * mismatch111, '%', 3)
show('Strained orthorhombic d200 d020 d002', d2, 'nm', 5)
show('Rhombohedral d200', d2r[0], 'nm', 5)
show('Largest {200} mismatch', 100 * mismatch200, '%', 2)
show('2theta orthorhombic {111}, out then inclined', two_theta(d1), 'deg', 3)
show('2theta rhombohedral {111}, out then inclined', two_theta(dr[:2]),
     'deg', 3)
show('2theta orthorhombic 200 020 002', two_theta(d2), 'deg', 2)
show('2theta rhombohedral 200', two_theta(d2r[0]), 'deg', 2)
show('{111} tilts, strained orthorhombic', tilts(cell), 'deg', 2)
show('{111} tilt, rhombohedral', tilts(rhomb)[0], 'deg', 2)
show('Size width in 2theta of 111 at L = 10 nm', angle_width(d1[0], 10),
     'deg', 2)
show('Size width in tilt of 111 at L = 10 nm',
     np.degrees(q_width(10) / q0), 'deg', 2)
show('{200} sum has one maximum below L of about', L_merge, 'nm', 1)
show('{200} sum width / single-peak width at L = 5 nm', width_ratio, '', 2)
show('Random stiffness draws within 10 %: sampled expansion min max',
     [100 * min(expansions), 100 * max(expansions)], '%', 2)
show('Same: largest inclined spread / out-in difference',
     max(relative_spreads), '', 3)
show('Mean in-plane stress', np.trace(stress) / 2, 'GPa', 2)
show('Elastic energy per HfO2', energy_fu, 'meV', 1)
show('Linear estimate: in-plane strain for 5 % expansion',
     5 / (g @ n / e_par), '%', 1)
show('Linear estimate: stress for 5 % expansion',
     np.trace(stress) / 2 * 0.05 / (g @ n), 'GPa', 1)
show('Locked net: d111 out then inclined', dl, 'nm', 5)
show('Locked net: spread of inclined {111}', 100 * spread(dl[1:]), '%', 2)
show('Locked net: d200 d020 d002', dl2, 'nm', 5)
show('Locked net: elastic energy per HfO2', energy_lock, 'meV', 1)
show('Rough pressure derivative of modulus', modulus_derivative, '', 0)
show('Neglected relative stiffness change',
     100 * modulus_derivative * pressure / bulk, '%', 1)
show('Rough piezo coefficient', piezo, 'pm/V', 0)
show('Assumed field', field, 'MV/cm', 0)
show('Neglected piezoelectric strain size', 100 * piezo_strain, '%', 3)
show('Neglected apparent d111 shift at L = 5 nm', 100 * (q0 / q_peak - 1),
     '%', 3)
print('tests ok')
```

Running it gives:

```
Rough input axes a b c: 0.523 0.500 0.505 nm
Rough stiffness 11 22 33 12 13 23 44 55 66: 410 410 390 160 120 130 95 100 140 GPa
In-plane strain: -1.50 %
Probe wavelength: 0.154 nm
Film normal n: 0.5620 0.5878 0.5820 (unit vector)
Relaxation vector g: 0.5865 0.6989 0.8278 %
Out-of-plane strain / in-plane strain: -0.815 
Unstrained d111, all four: 0.29390 nm
Strained out-of-plane d111: 0.29749 nm
Strained inclined d(-111) d(1-11) d(11-1): 0.29066 0.29025 0.29017 nm
Changes of the four spacings: 1.222 -1.104 -1.243 -1.269 %
Spread of inclined spacings: 0.167 %
Out-of-plane minus mean inclined: 2.457 %
Expansion of d111 at -0.5 % in-plane strain: 0.41 %
Expansion of d111 at -1.0 % in-plane strain: 0.81 %
Expansion of d111 at -2.0 % in-plane strain: 1.63 %
Matching rhombohedral edge: 0.50609 nm
Matching rhombohedral angle: 88.951 deg
Rhombohedral d111 out, inclined: 0.29749 0.29036 nm
Largest {111} mismatch: 0.103 %
Strained orthorhombic d200 d020 d002: 0.25962 0.24851 0.25114 nm
Rhombohedral d200: 0.25296 nm
Largest {200} mismatch: 2.57 %
2theta orthorhombic {111}, out then inclined: 30.001 30.724 30.768 30.777 deg
2theta rhombohedral {111}, out then inclined: 30.001 30.756 deg
2theta orthorhombic 200 020 002: 34.51 36.10 35.71 deg
2theta rhombohedral 200: 35.44 deg
{111} tilts, strained orthorhombic: 68.97 72.47 71.58 deg
{111} tilt, rhombohedral: 71.01 deg
Size width in 2theta of 111 at L = 10 nm: 0.81 deg
Size width in tilt of 111 at L = 10 nm: 1.51 deg
{200} sum has one maximum below L of about: 6.7 nm
{200} sum width / single-peak width at L = 5 nm: 1.52 
Random stiffness draws within 10 %: sampled expansion min max: 1.12 1.36 %
Same: largest inclined spread / out-in difference: 0.118 
Mean in-plane stress: -6.03 GPa
Elastic energy per HfO2: 18.7 meV
Linear estimate: in-plane strain for 5 % expansion: -6.1 %
Linear estimate: stress for 5 % expansion: -24.7 GPa
Locked net: d111 out then inclined: 0.29730 0.28694 0.29286 0.29142 nm
Locked net: spread of inclined {111}: 2.04 %
Locked net: d200 d020 d002: 0.25749 0.24975 0.25174 nm
Locked net: elastic energy per HfO2: 28.0 meV
Rough pressure derivative of modulus: 4 
Neglected relative stiffness change: 7.1 %
Rough piezo coefficient: 5 pm/V
Assumed field: 1 MV/cm
Neglected piezoelectric strain size: 0.050 %
Neglected apparent d111 shift at L = 5 nm: 0.110 %
tests ok
```
